# The Mean Logarithm of Transmission Between Two Scatterers with Random Phase: a program that tests the result

```python
"""
Result under test: for two passive single-channel scatterers joined by a
lossless gap with uniformly random round-trip phase theta,
    mean(ln T) = ln T1 + ln T2.
T1, T2: separate transmissions; T: total transmission;
z: modulus of the product of the two reflection amplitudes facing the gap.
Optical lengths are in micrometres. Layer fields are solved from Maxwell's
equations; the phonon chain is solved with its Green function.
"""
import numpy as np
from scipy import constants as const
from mpmath import polylog

WAVELENGTH = 10.0
K0 = 2 * np.pi / WAVELENGTH
INDEX = 3.4
H1, H2 = 0.50, 0.70
GAP = 100.0
TEMPERATURE = 300.0


def solve_stack(layers, s=0.0, pol="s"):
    """Return t, r for layers (index, thickness) in vacuum; s = sin(angle)."""
    def wave(n):
        kz = np.sqrt(n * n - s * s + 0j)
        return kz, (kz if pol == "s" else n * n / kz)
    a, b, c, d = 1.0, 0.0, 0.0, 1.0
    for n, thickness in layers:
        kz, y = wave(n)
        phase = K0 * kz * thickness
        co, si = np.cos(phase), -1j * np.sin(phase)
        a, b, c, d = (a * co + b * si * y, a * si / y + b * co,
                      c * co + d * si * y, c * si / y + d * co)
    y0 = wave(1.0)[1]
    electric, magnetic = a + b * y0, c + d * y0
    incoming = (electric + magnetic / y0) / 2
    reflected = (electric - magnetic / y0) / 2
    return 1 / incoming, reflected / incoming


def transmission(layers, s=0.0, pol="s"):
    return np.abs(solve_stack(layers, s, pol)[0]) ** 2


def gaps(count, s=0.0):
    """Equally spaced gaps covering one full turn of round-trip phase."""
    period = WAVELENGTH / (2 * np.sqrt(1 - s * s))
    return GAP + period * np.arange(count) / count


slab1, slab2 = [(INDEX, H1)], [(INDEX, H2)]
t1, r1 = solve_stack(slab1)
t2, r2 = solve_stack(slab2)
T1, T2 = abs(t1) ** 2, abs(t2) ** 2
z = abs(r1 * r2)
log_sum = np.log(T1) + np.log(T2)
assert abs(T1 + abs(r1) ** 2 - 1) < 1e-12
assert abs(T2 + abs(r2) ** 2 - 1) < 1e-12


def total(gap):
    return transmission(slab1 + [(1.0, gap)] + slab2)


# Main result and other statistics from the complete stack
T_all = total(gaps(4000))
mean_log = np.mean(np.log(T_all))
variance = np.var(np.log(T_all))
mean_T, median_T = np.mean(T_all), np.median(T_all)
assert abs(mean_log - log_sum) < 1e-10
assert abs(mean_T - T1 * T2 / (1 - z**2)) < 1e-10
assert abs(median_T / (T1 * T2 / (1 + z**2)) - 1) < 2e-3
assert abs(variance - 2 * float(polylog(2, z**2))) < 1e-9
T_low, T_high = T1 * T2 / (1 + z) ** 2, T1 * T2 / (1 - z) ** 2
assert abs(T_all.min() / T_low - 1) < 1e-4
assert abs(T_all.max() / T_high - 1) < 1e-4

# Finite phase sampling and mesh convergence
theta0 = 2 * K0 * GAP + np.angle(r1 * r2)
for count in (3, 4, 7):
    found = np.mean(np.log(total(gaps(count)))) - log_sum
    law = -np.log(abs(1 - (z * np.exp(1j * theta0)) ** count) ** 2) / count
    assert abs(found - law) < 1e-10
mesh20 = np.mean(np.log(total(gaps(20))))
mesh40 = np.mean(np.log(total(gaps(40))))
assert abs(mesh40 - mean_log) < 1e-6

# Multiple-reflection amplitude and additivity with lossy asymmetric layers
left = [(1.5 + 0.05j, 0.8), (3.4 + 0.3j, 0.4)]
right = [(2.2 + 0.1j, 0.6), (1.4, 0.9)]
tl, rl = solve_stack(left)
r_back = solve_stack(left[::-1])[1]
tr, rr = solve_stack(right)
assert abs(r_back - rl) > 0.01
assert abs(tl) ** 2 + abs(rl) ** 2 < 0.99
d_test = gaps(300)
t_full = solve_stack(left + [(1.0, d_test)] + right)[0]
t_series = tl * tr * np.exp(1j * K0 * d_test) / (
    1 - r_back * rr * np.exp(2j * K0 * d_test))
assert np.max(abs(t_full - t_series)) < 1e-11
lossy_error = np.mean(np.log(abs(t_full) ** 2)) - np.log(abs(tl * tr) ** 2)
assert abs(lossy_error) < 1e-10

# Oblique channels, each polarization separately
s60 = np.sin(np.radians(60))
for pol in ("s", "p"):
    stack = slab1 + [(1.0, gaps(1000, s60))] + slab2
    found = np.mean(np.log(transmission(stack, s60, pol)))
    parts = np.log(transmission(slab1, s60, pol)
                   * transmission(slab2, s60, pol))
    assert abs(found - parts) < 1e-9

# Three membranes with two independent uniform gap phases
slab3 = [(INDEX, 0.30)]
T3 = transmission(slab3)
g = gaps(240)
three = transmission(slab1 + [(1.0, g[:, None])] + slab2
                     + [(1.0, g[None, :])] + slab3)
three_mean = np.mean(np.log(three))
three_sum = log_sum + np.log(T3)
assert abs(three_mean - three_sum) < 1e-9

# For z > 1 the logarithmic average is not zero
angles = 2 * np.pi * np.arange(4000) / 4000
active_mean = np.mean(np.log(abs(1 - 1.5 * np.exp(1j * angles)) ** 2))
assert abs(active_mean - np.log(1.5**2)) < 1e-10

# Gaussian gap distribution
GAP_SD = 2.0
phase_sd = 2 * K0 * GAP_SD
offset = np.linspace(-8 * GAP_SD, 8 * GAP_SD, 16001)
weight = np.exp(-offset**2 / (2 * GAP_SD**2))
weight /= weight.sum()
gauss_shift = np.sum(weight * np.log(total(GAP + offset))) - log_sum
k = np.arange(1, 60)
terms = 2 * z**k / k * np.exp(-(k * phase_sd) ** 2 / 2)
assert abs(gauss_shift - np.sum(terms * np.cos(k * theta0))) < 1e-9
gauss_worst = np.sum(terms)


# Averaging transmission over a phase window before taking its logarithm;
# T1, T2, z and the window width are held fixed
def smear_shift(width):
    nodes, weights = np.polynomial.legendre.leggauss(16)
    phase = angles[:, None] + width * nodes[None, :] / 2
    values = T1 * T2 / abs(1 - z * np.exp(1j * phase)) ** 2
    return np.mean(np.log(values @ weights / 2)) - log_sum


FILTER_WIDTH = 0.010
filter_phase = 2 * K0 * GAP * FILTER_WIDTH / WAVELENGTH
filter_shift = smear_shift(filter_phase)
filter_law = filter_phase**2 * z**2 / (12 * (1 - z**2))
assert abs(filter_shift / filter_law - 1) < 0.03
TILT, APERTURE = 2e-4, 1000.0
tilt_phase = 2 * K0 * TILT * APERTURE
tilt_shift = smear_shift(tilt_phase)


# Other neglected effects
def pair_log(index, s=0.0, pol="s"):
    return np.log(transmission([(index, H1)], s, pol)
                  * transmission([(index, H2)], s, pol))


ABSORPTION_CM = 1.0
kappa = ABSORPTION_CM * 1e-4 * WAVELENGTH / (4 * np.pi)
absorption_shift = pair_log(INDEX + 1j * kappa) - log_sum
ta, ra = solve_stack([(INDEX + 1j * kappa, H2)])
absorbed = 1 - abs(ta) ** 2 - abs(ra) ** 2
assert absorbed > 0
INDEX_CHANGE = 0.02
index_shift = pair_log(INDEX + INDEX_CHANGE) - log_sum
s10 = np.sin(np.radians(10))
oblique_s = pair_log(INDEX, s10, "s") - log_sum
oblique_p = pair_log(INDEX, s10, "p") - log_sum
KPAR_RATIO = 1.1
tunnel = np.exp(-2 * K0 * np.sqrt(KPAR_RATIO**2 - 1) * GAP)

# Landauer conductance of one channel within the filter band
frequency = const.c / (WAVELENGTH * 1e-6)
x = const.h * frequency / (const.k * TEMPERATURE)
heat_weight = x**2 * np.exp(x) / np.expm1(x) ** 2


def mode_energy(temp):
    return const.h * frequency / np.expm1(const.h * frequency
                                          / (const.k * temp))


slope = (mode_energy(TEMPERATURE + 0.01)
         - mode_energy(TEMPERATURE - 0.01)) / 0.02
assert abs(slope / (const.k * heat_weight) - 1) < 1e-6
band = frequency * FILTER_WIDTH / WAVELENGTH
open_fW = const.k * heat_weight * band * 1e15


# Phonon chain: unit mass and spring; q is wave number times spacing
def chain_transmission(q, masses):
    size = len(masses)
    matrix = np.diag((2 - 2 * np.cos(q)) * np.array(masses) - 2 + 0j)
    matrix += np.eye(size, k=1) + np.eye(size, k=-1)
    matrix[0, 0] += np.exp(1j * q)
    matrix[-1, -1] += np.exp(1j * q)
    source = np.zeros(size, complex)
    source[-1] = 1
    green = np.linalg.solve(matrix, source)[0]
    return (2 * np.sin(q)) ** 2 * abs(green) ** 2


EPS1, EPS2 = 2.0, 3.0


def chain_deviation(q, count):
    logs = [np.log(chain_transmission(
        q, [1 + EPS1] + [1.0] * (n - 1) + [1 + EPS2]))
        for n in range(1, count + 1)]
    singles = (np.log(chain_transmission(q, [1 + EPS1]))
               + np.log(chain_transmission(q, [1 + EPS2])))
    return np.mean(logs) - singles


def defect_t(q, eps):
    return 1 / (1 - 1j * eps * np.tan(q / 2))


q3 = np.pi / 3
for eps in (EPS1, EPS2):
    assert abs(chain_transmission(q3, [1 + eps])
               - abs(defect_t(q3, eps)) ** 2) < 1e-12
chain_three = chain_deviation(q3, 3)
loop = (defect_t(q3, EPS1) - 1) * (defect_t(q3, EPS2) - 1)
assert abs(chain_three + np.log(abs(1 - loop**3) ** 2) / 3) < 1e-10
assert abs(chain_three) > 0.05
chain_many = chain_deviation(1.0, 300)
assert abs(chain_many) < 0.01

print(f"wavelength = {WAVELENGTH:.1f} um; temperature = {TEMPERATURE:.0f} K")
print(f"silicon index (rough input) = {INDEX:.2f}")
print(f"membrane thicknesses = {H1:.2f}, {H2:.2f} um")
print(f"base gap = {GAP:.1f} um; full phase turn = {WAVELENGTH/2:.1f} um")
print(f"T1 = {T1:.5f}; T2 = {T2:.5f}; z = {z:.5f} (dimensionless)")
print(f"ln T1 = {np.log(T1):.6f}; ln T2 = {np.log(T2):.6f}")
print(f"sum of logarithms = {log_sum:.6f}")
print(f"mean ln T from full stack = {mean_log:.6f}")
print(f"difference of these two = {mean_log-log_sum:.1e}")
print(f"mean ln T mesh shift, 20 to 40 gaps = {mesh40-mesh20:.2e}")
print(f"minimum T = {T_low:.5f}; maximum T = {T_high:.5f}")
print(f"geometric mean T = {np.exp(mean_log):.5f}")
print(f"arithmetic mean T = {mean_T:.5f}; median T = {median_T:.5f}")
print(f"variance ln T = {variance:.5f}; std = {np.sqrt(variance):.5f}")
print(f"standard error for 100 independent gaps = {np.sqrt(variance)/10:.4f}")
print(f"third membrane: thickness = 0.30 um; T3 = {T3:.5f}")
print(f"three membranes: mean ln T = {three_mean:.6f}")
print(f"three membranes: sum of logarithms = {three_sum:.6f}")
print(f"lossy asymmetric pair: additivity error = {lossy_error:.1e}")
print(f"z=1.5 (not passive): mean ln|1-z exp(i theta)|^2 = {active_mean:.5f}")
print(f"Gaussian gap std = {GAP_SD:.1f} um; phase std = {phase_sd:.4f} rad")
print(f"Gaussian gap: shift of mean ln T = {gauss_shift:.5f}")
print(f"Gaussian gap: largest possible shift = {gauss_worst:.5f}")
print(f"filter width = {FILTER_WIDTH*1000:.1f} nm; "
      f"phase width = {filter_phase:.4f} rad")
print(f"filter as fixed phase window: shift of mean ln T = {filter_shift:.6f}")
print(f"filter: leading-law shift = {filter_law:.6f}")
print(f"tilt = {TILT*1000:.2f} mrad; aperture = {APERTURE/1000:.1f} mm")
print(f"tilt: phase width = {tilt_phase:.4f} rad; shift = {tilt_shift:.6f}")
print(f"absorption (rough input) = {ABSORPTION_CM:.1f} cm^-1")
print(f"absorption: shift of ln(T1 T2) = {absorption_shift:.2e}")
print(f"absorbed fraction, thicker membrane = {absorbed:.2e}")
print(f"index change {INDEX_CHANGE:.2f}: ln(T1 T2) shift = {index_shift:.5f}")
print(f"10 degrees, s polarization: ln(T1 T2) shift = {oblique_s:.5f}")
print(f"10 degrees, p polarization: ln(T1 T2) shift = {oblique_p:.5f}")
print(f"evanescent factor at k_parallel/k0={KPAR_RATIO:.1f}: {tunnel:.2e}")
print(f"photon energy = {const.h*frequency/const.e*1000:.2f} meV")
print(f"photon energy / kT = {x:.4f}; heat weight = {heat_weight:.5f}")
print(f"filter bandwidth = {band/1e9:.3f} GHz")
print(f"open-channel conductance = {open_fW:.3f} fW/K")
print(f"ensemble-mean conductance = {open_fW*mean_T:.3f} fW/K")
print(f"geometric-mean conductance = {open_fW*np.exp(mean_log):.3f} fW/K")
print(f"chain added mass ratios = {EPS1:.1f}, {EPS2:.1f}")
print(f"chain q=pi/3: z = {abs(loop):.5f}; log deviation = {chain_three:.5f}")
print(f"chain q=1 rad, 300 spacings: log deviation = {chain_many:.6f}")
print("all tests passed")
```

Printed output:

```
wavelength = 10.0 um; temperature = 300 K
silicon index (rough input) = 3.40
membrane thicknesses = 0.50, 0.70 um
base gap = 100.0 um; full phase turn = 5.0 um
T1 = 0.35064; T2 = 0.29430; z = 0.67695 (dimensionless)
ln T1 = -1.047993; ln T2 = -1.223170
sum of logarithms = -2.271163
mean ln T from full stack = -2.271163
difference of these two = 0.0e+00
mean ln T mesh shift, 20 to 40 gaps = -3.88e-05
minimum T = 0.03670; maximum T = 0.98877
geometric mean T = 0.10319
arithmetic mean T = 0.19048; median T = 0.07076
variance ln T = 1.05081; std = 1.02509
standard error for 100 independent gaps = 0.1025
third membrane: thickness = 0.30 um; T3 = 0.53702
three membranes: mean ln T = -2.892885
three membranes: sum of logarithms = -2.892885
lossy asymmetric pair: additivity error = 2.2e-16
z=1.5 (not passive): mean ln|1-z exp(i theta)|^2 = 0.81093
Gaussian gap std = 2.0 um; phase std = 2.5133 rad
Gaussian gap: shift of mean ln T = 0.05443
Gaussian gap: largest possible shift = 0.05754
filter width = 10.0 nm; phase width = 0.1257 rad
filter as fixed phase window: shift of mean ln T = 0.001110
filter: leading-law shift = 0.001113
tilt = 0.20 mrad; aperture = 1.0 mm
tilt: phase width = 0.2513 rad; shift = 0.004398
absorption (rough input) = 1.0 cm^-1
absorption: shift of ln(T1 T2) = -8.28e-05
absorbed fraction, thicker membrane = 3.97e-05
index change 0.02: ln(T1 T2) shift = -0.02430
10 degrees, s polarization: ln(T1 T2) shift = -0.04405
10 degrees, p polarization: ln(T1 T2) shift = 0.04620
evanescent factor at k_parallel/k0=1.1: 9.79e-26
photon energy = 123.98 meV
photon energy / kT = 4.7959; heat weight = 0.19325
filter bandwidth = 29.979 GHz
open-channel conductance = 79.986 fW/K
ensemble-mean conductance = 15.236 fW/K
geometric-mean conductance = 8.254 fW/K
chain added mass ratios = 2.0, 3.0
chain q=pi/3: z = 0.65465; log deviation = -0.14630
chain q=1 rad, 300 spacings: log deviation = 0.004545
all tests passed
```
